CURRENT OVERSHOOT AND EXCESS ENERGY FROM PARASITIC CAPACITANCE

The passage under comment

A resistive memory cell is held at voltage Vf by a source whose current is limited to Ic. A capacitance C lies in parallel with the cell. At t = 0 the cell drops abruptly to the resistance R, with Vi = Ic R < Vf. For t > 0 the cell current is

I(t) = Ic + (Vf/R − Ic) exp(−t/RC).

The charge that passes through the cell in excess of the steady current is Q = C(Vf − Vi), and the energy dissipated in the cell in excess of the steady dissipation is E = C(Vf − Vi)(Vf + 3Vi)/2.

Note 1, on "a capacitance C lies in parallel": what the circuit contains

The bit line is treated as one node at voltage V(t), measured from the grounded far electrode of the cell. Three branches meet there. The source delivers a current Is into the node, the cell carries I from the node to ground, and C holds the charge CV. Resistance and inductance of the line are left out, and C is constant. The limiter sits on the source side of the node, so it controls Is and not I. Charge conservation at the node reads

C dV/dt = Is − I.

Note 2, on "drops abruptly to R": what jumps and what does not

The premise is that the cell obeys I = V/R with constant R for all t > 0. A voltage jump ΔV at t = 0 would require the charge C ΔV to move in zero time, hence an infinite current. The source current is at most Ic, and the cell current is finite at finite voltage, so no such jump occurs. Therefore V(0+) = Vf. The cell current, by contrast, does jump, to

I(0+) = Vf/R.

This peak contains neither C nor Ic. Since Vi < Vf means Ic R < Vf, the peak exceeds Ic by the factor Vf/Vi.

Note 3, on "limited to Ic": why the source delivers Ic from the start

The source is ideal and responds without delay. It holds the node at Vf as long as this takes no more than Ic, and it delivers Ic whenever the node is below Vf. Before switching, the cell draws less than Ic and the node rests at Vf. Just after switching, holding the node there would take Vf/R, which is more than Ic. With Is ≤ Ic, the node equation gives

C dV/dt ≤ Ic − Vf/R < 0 at V = Vf,

so the node falls below Vf at once and the source goes over to Is = Ic. The same inequality prevents a return to Vf, so Is = Ic holds for all t > 0. An ideal ammeter between the source and the node therefore reads Ic throughout the overshoot.

Note 4, on "the cell current is": solving the node equation

Put Is = Ic and I = V/R, and write Ic = Vi/R:

C dV/dt = Ic − V/R = −(V − Vi)/R.

Let u = V − Vi and τ = RC. Since Vi is constant, du/dt = −u/τ. Multiplication by exp(t/τ) turns this into

d/dt [u exp(t/τ)] = 0,

so u exp(t/τ) keeps its initial value, which by Note 2 is

D = Vf − Vi > 0.

Hence

V(t) = Vi + D exp(−t/τ).

Division by R gives

I(t) = Ic + (D/R) exp(−t/τ),

and D/R = Vf/R − Ic, which is the stated current.

The time for which the overshoot matters depends on a chosen tolerance. The excess I − Ic falls to a fraction f of Ic when D exp(−t/τ) = f Vi, that is, at

tf = τ ln[D/(f Vi)], provided D > f Vi.

Note 5, on "in excess of the steady current": the charge

The total charge through the cell grows without bound, because Ic continues to flow. The part above the steady flow converges. Up to a time t₁ it is

Q(t₁) = ∫₀^t₁ (I − Ic) dt = (D/R) τ [1 − exp(−t₁/τ)] = C D [1 − exp(−t₁/τ)].

For t₁ → ∞ this becomes Q = C D = C(Vf − Vi).

The node equation gives the same result without the exponential. Since I − Ic = −C dV/dt, the integral is C times the total fall in voltage. The excess charge is thus the charge that the capacitor gives up. The resistance R enters only through the final voltage Vi.

Note 6, on "in excess of the steady dissipation": the energy

The power dissipated in the cell is V²/R, and its steady value is Vi²/R. Their difference is

(V² − Vi²)/R = [2 Vi D exp(−t/τ) + D² exp(−2t/τ)]/R.

The first term is a cross term between the steady voltage and the transient. It decays with τ, while the second term decays with τ/2. Integration from 0 to t₁, with τ/R = C, gives

E(t₁) = C { 2 Vi D [1 − exp(−t₁/τ)] + (D²/2) [1 − exp(−2t₁/τ)] }.

For t₁ → ∞,

E = C(2 Vi D + D²/2) = C D(D + 4Vi)/2.

Since D + 4Vi = Vf + 3Vi,

E = C(Vf − Vi)(Vf + 3Vi)/2.

Note 7, on the factor Vf + 3Vi: why the capacitor does not account for all of E

The energy stored in the capacitor falls by

Ecap = C(Vf² − Vi²)/2 = C D(Vf + Vi)/2.

This is less than E. The rest comes from the source. It delivers the constant current Ic, but into a node that is above Vi during the transient, so its power Ic V exceeds the steady value Ic Vi. The extra energy from the source is

Esrc = ∫₀^∞ Ic (V − Vi) dt = Ic D τ = C Vi D.

The sum is

Ecap + Esrc = C D[(Vf + Vi)/2 + Vi] = C D(Vf + 3Vi)/2 = E,

so the energy account closes. The capacitor gives more than the source adds, since Ecap − Esrc = C D²/2 > 0.

Note 8, on the role of Vi: charge and energy need not move together

Hold C and Vf fixed and vary Vi = Ic R between 0 and Vf. The charge C(Vf − Vi) falls steadily as Vi rises. For the energy, expand the product:

E = C(Vf² + 2 Vf Vi − 3Vi²)/2, so dE/dVi = C(Vf − 3Vi).

The energy therefore rises with Vi up to Vi = Vf/3 and falls beyond it. At the maximum,

Emax = C(2Vf/3)(2Vf)/2 = (2/3) C Vf².

At fixed R, a lower compliance current thus raises the excess energy if Vi starts above Vf/3 and remains there, but reduces it if Vi starts below Vf/3. In both cases it raises the excess charge.

The capacitance acts more simply. At fixed Vf, R and Ic, both Q and E are proportional to C, as is the decay time τ. A smaller C shortens the overshoot and leaves the peak current Vf/R unchanged.

Note 9, a numerical case: a Ta₂O₅ cell at the end of a bit line

The bit line has C = 50 fF, taken as the whole parallel capacitance. The cell is a model with assumed parameters: switching voltage Vf = 2 V, resistance after switching R = 5000 Ω, and compliance current Ic = 100 µA. The results belong to this model cell.

The final voltage is Vi = Ic R = 0.500 V, which is below Vf as the derivation requires. The decay time is τ = RC = 250 ps. The current starts at Vf/R = 400 µA, which is 4.00 times the compliance current. The excess current has fallen to 0.1 of Ic after 0.850 ns.

The excess charge is

Q = C(Vf − Vi) = 75.0 fC.

The excess energy is

E = C(Vf − Vi)(Vf + 3Vi)/2 = 131.25 fJ.

Of this, the capacitor releases 93.75 fJ and the source adds 37.50 fJ. The steady dissipation Ic Vi = 50.0 µW would take E/(Ic Vi) = 2.62 ns to deliver the same energy.

Here Vi lies below Vf/3, so by Note 8 a lower compliance current at the same R would reduce the excess energy of this model cell but raise the excess charge.